# Net ambipolar power in a capacitive discharge with modulated electron temperature: a program that tests the result

```python
"""Mean ambipolar power per area in one side of a capacitive discharge.

Result under test: for static density n(x), current j1*cos(wt) towards the
electrode and uniform temperature T0 + T1*cos(wt - phi),
    S_rf = (1/2) * j1 * T1 * ln(n0/ns) * cos(phi),
which vanishes in quadrature. A steady ion outflow adds a separate term
    e*T0 * integral(ion_flux * d(ln n)/dx).
n0, ns: density at centre and sheath edge; d: length of the section.
Temperatures are in eV (numerically volts); all else is SI inside the program.
Powers are printed in mW/cm2 (1 W/m2 = 0.1 mW/cm2).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.linalg import solve_banded

e, m, eps0 = const.e, const.m_e, const.epsilon_0
ion_mass = 39.95 * const.atomic_mass

# Illustrative argon values; they do not close a discharge's power balance
freq = 13.56e6
omega = 2 * np.pi * freq
n0, ns, d = 1e16, 3e15, 0.012
j1, T0, T1, phi = 20.0, 3.0, 0.3, np.pi / 3
pressure_mTorr, gas_T, rate_coeff = 50.0, 300.0, 1e-13
loss_rate = 1e6
gas_density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_T)
nu = gas_density * rate_coeff
k = np.arccos(ns / n0) / d
s = np.sin(k * d)
Lam = np.log(n0 / ns)
bohm_speed = np.sqrt(e * T0 / ion_mass)
edge_ion_flux = ns * bohm_speed


def rf_formula(angle):
    return 0.5 * j1 * T1 * Lam * np.cos(angle)


# Ambipolar field: a Maxwellian must be stationary in it (atomic units)
X, V, TT = sp.symbols("x v T", positive=True)
dens = sp.Function("n")(X)
field = -TT * sp.diff(sp.log(dens), X)
maxwell = dens * sp.exp(-V**2 / (2 * TT))
vlasov = V * sp.diff(maxwell, X) - field * sp.diff(maxwell, V)
assert sp.simplify(vlasov) == 0

# Space-time quadrature from the definition, for different profiles
x = np.linspace(0, d, 2001)
tau = np.linspace(0, 2 * np.pi, 64, endpoint=False)
current = j1 * np.cos(tau)


def mean_ambipolar(pos, density, angle):
    slope = np.gradient(density, pos, edge_order=2) / density
    temp = T0 + T1 * np.cos(tau - angle)
    power = -current[:, None] * temp[:, None] * slope[None, :]
    return simpson(power, x=pos, axis=1).mean()


n = n0 * np.cos(k * x)
y = x / d
bumpy = n0 * (1 - 0.6 * y**2 + 0.1 * np.sin(9 * y))
for angle in (0.0, 0.4, phi, np.pi / 2, 2.5, -np.pi / 2):
    for profile in (n, bumpy):
        direct = mean_ambipolar(x, profile, angle)
        expected = (0.5 * j1 * T1 * np.cos(angle)
                    * np.log(profile[0] / profile[-1]))
        assert abs(direct - expected) < 1e-4

# Whole symmetric gap, and the mirrored side half a period later
x_gap = np.linspace(-d, d, 4001)
assert abs(mean_ambipolar(x_gap, n0 * np.cos(k * x_gap), 0.0)) < 1e-6
x_left = np.linspace(-d, 0, 2001)
left = mean_ambipolar(x_left, n0 * np.cos(k * x_left), phi + np.pi)
assert abs(left - rf_formula(phi)) < 1e-4


# Field from momentum balance with scalar pressure, with and without outflow
def full_balance(edge_flux, angle):
    ion_flux = edge_flux * np.sin(k * x) / s
    flux = ion_flux[None, :] - current[:, None] / e
    u = flux / n
    dudt = (j1 * omega * np.sin(tau))[:, None] / (e * n)
    accel = dudt + u * np.gradient(u, x, axis=1, edge_order=2)
    temp = T0 + T1 * np.cos(tau - angle)
    pressure = e * temp[:, None] * n[None, :]
    grad_p = np.gradient(pressure, x, axis=1, edge_order=2)
    E = -(m * accel + grad_p / n + m * nu * u) / e
    total = simpson(-e * flux * E, x=x, axis=1).mean()
    inertia = simpson(m * flux * accel, x=x, axis=1).mean()
    return total, inertia


ohmic_rf = m * nu * j1**2 * np.arctanh(s) / (2 * e**2 * k * n0)
ohmic_dc = (m * nu * (edge_ion_flux / s)**2
            * (np.arctanh(s) - s) / (k * n0))
outflow = -e * T0 * edge_ion_flux * (np.arctanh(s) / s - 1)
for angle in (phi, np.pi / 2):
    total, inertia = full_balance(0.0, angle)
    assert abs(inertia) < 1e-8
    assert abs(total - rf_formula(angle) - ohmic_rf) < 1e-4
    total, inertia = full_balance(edge_ion_flux, angle)
    closed = rf_formula(angle) + outflow + ohmic_rf + ohmic_dc
    assert abs(total - closed - inertia) < 1e-4
total_power, inertia_power = full_balance(edge_ion_flux, phi)


# Temperature as a function of transferred charge, non-sinusoidal current
def wave(t):
    return np.cos(t) + 0.8 * np.cos(2 * t + 0.7)


fine = np.linspace(0, 2 * np.pi, 256, endpoint=False)
charge = np.sin(fine) + 0.4 * np.sin(2 * fine + 0.7)
temp_of_charge = 3 + np.tanh(charge)
assert abs(np.mean(wave(fine) * temp_of_charge)) < 1e-10
assert abs(np.mean(wave(fine) * np.roll(temp_of_charge, 64))) > 1e-2


# Isolated section: energy balance solved in time (temperature in units T0)
def section_mean(drive, loss, shape, periods):
    start = 2 * np.pi * (periods - 1)
    sol = solve_ivp(
        lambda t, T: drive * shape(t) * T - loss * (T - 1),
        (0, start + 2 * np.pi), [1.0], t_eval=start + fine,
        method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    return np.mean(shape(fine) * sol.y[0])


assert abs(section_mean(0.5, 0.0, wave, 1)) < 1e-7
test_drive, test_loss = 0.02, 0.3
lossy = section_mean(test_drive, test_loss, np.cos, 20)
weak_formula = 0.5 * test_drive * test_loss / (1 + test_loss**2)
assert abs(lossy / weak_formula - 1) < 2e-3  # next order is drive squared
electrons_per_area = simpson(n, x=x)
drive_rate = j1 * Lam / (1.5 * e * electrons_per_area)
own_T1 = T0 * drive_rate / np.hypot(omega, loss_rate)
own_power = (j1**2 * Lam**2 * T0 * loss_rate
             / (3 * e * electrons_per_area * (omega**2 + loss_rate**2)))

# Moving sheath edge: electrons fill the region beyond d part of the time
t_edge = np.linspace(0, 2 * np.pi, 4096, endpoint=False)
sin_edge = s + k * j1 / (e * omega * n0) * (1 - np.sin(t_edge))
assert sin_edge.max() < 1
edge = np.arcsin(sin_edge) / k
edge_speed = omega * np.gradient(edge, t_edge)
edge_current = -e * n0 * np.cos(k * edge) * edge_speed
edge_error = edge_current - j1 * np.cos(t_edge)
assert np.max(np.abs(edge_error[2:-2])) < 1e-3 * j1


def moving_edge_power(angle):
    temp = T0 + T1 * np.cos(t_edge - angle)
    log_ratio = -np.log(np.cos(k * edge))
    return np.mean(j1 * np.cos(t_edge) * temp * log_ratio)


assert abs(moving_edge_power(np.pi / 2)) < 1e-8


# Non-uniform modulation: heat conduction inward, zero modulation at centre
def conduction_profile(angle, w, cells):
    pos = np.linspace(0, d, cells + 1)
    mid = 0.5 * (pos[1:] + pos[:-1])
    conduct = 2.5 * e * T0 / (m * nu) * np.cos(k * mid) / (d / cells)**2
    diag = (-(conduct[1:] + conduct[:-1])
            - 1.5j * w * np.cos(k * pos[1:-1]))
    bands = np.zeros((3, cells - 1), complex)
    bands[0, 1:] = conduct[1:-1]
    bands[1] = diag
    bands[2, :-1] = conduct[1:-1]
    edge_value = T1 * np.exp(-1j * angle)
    rhs = np.zeros(cells - 1, complex)
    rhs[-1] = -conduct[-1] * edge_value
    inner = solve_banded((1, 1), bands, rhs)
    return pos, np.concatenate(([0], inner, [edge_value]))


def conduction_power(angle, cells=2000):
    pos, amp = conduction_profile(angle, omega, cells)
    drop = -np.diff(np.log(np.cos(k * pos)))
    return 0.5 * j1 * np.sum(0.5 * (amp[1:] + amp[:-1]) * drop).real


pos, slow = conduction_profile(0.0, 1e-3, 2000)
slow_exact = T1 * np.arctanh(np.sin(k * pos)) / np.arctanh(s)
assert np.max(np.abs(slow - slow_exact)) < 1e-5
mesh_shift = abs(conduction_power(phi) - conduction_power(phi, 1000))
assert mesh_shift < 1e-4


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


mw = 0.1
pu = "mW/cm2"
show("Drive frequency", freq / 1e6, "MHz")
show("Gas pressure", pressure_mTorr, "mTorr")
show("Gas temperature", gas_T, "K")
show("Momentum-transfer rate coefficient", rate_coeff * 1e6, "cm3/s")
show("Collision frequency", nu, "1/s")
show("Centre density n0", n0 / 1e6, "cm^-3")
show("Sheath-edge density ns", ns / 1e6, "cm^-3")
show("Section length d", d * 1e3, "mm")
show("Current amplitude j1", j1 * 0.1, "mA/cm2")
show("Mean temperature T0", T0, "eV")
show("Temperature modulation T1", T1, "eV")
show("Temperature lag phi", np.degrees(phi), "degrees")
show("Logarithm ln(n0/ns)", Lam, "(no unit)")
for deg in (0, 60, 90, 120, 180):
    value = mean_ambipolar(x, n, np.radians(deg)) * mw
    print(f"S_rf by quadrature, lag {deg} degrees: {value:.4f} {pu}")
show("S_rf from formula, chosen lag", rf_formula(phi) * mw, pu)
show("Same S_rf converted", rf_formula(phi) / e * 1e-20,
     "eV/(s angstrom2)")
peak = np.max(np.abs(j1 * np.cos(t_edge) * Lam
                     * (T0 + T1 * np.cos(t_edge - phi))))
show("Peak instantaneous ambipolar power", peak * mw, pu)
show("Ohmic power of rf current", ohmic_rf * mw, pu)
show("Bohm speed", bohm_speed * 100, "cm/s")
show("Ion outflow term", outflow * mw, pu)
show("Complete ambipolar power, chosen lag",
     (rf_formula(phi) + outflow) * mw, pu)
show("Total field power for scalar pressure, chosen lag", total_power * mw, pu)
show("Isolated section: energy loss rate", loss_rate, "1/s")
show("Isolated section: own modulation, infinitely fast conduction", own_T1, "eV", 3)
show("Isolated section: own S_rf, infinitely fast conduction", own_power * mw, pu, 3)
print("Sizes of some neglected effects (pressure anisotropy not included)")
show("Sheath-edge travel", np.ptp(edge) * 1e3, "mm", 3)
show("S_rf with moving edge, chosen lag",
     moving_edge_power(phi) * mw, pu, 3)
print(f"S_rf with moving edge, lag 90 degrees: "
      f"{abs(moving_edge_power(np.pi / 2)) * mw:.4f} {pu}")
show("S_rf with conduction profile, chosen edge lag",
     conduction_power(phi) * mw, pu, 3)
show("S_rf with conduction profile, edge lag 90 degrees",
     conduction_power(np.pi / 2) * mw, pu, 3)
show("Mesh shift of conduction result (1000 to 2000 cells)",
     mesh_shift * mw, pu, 2)
wpe2 = ns * e**2 / (eps0 * m)
show("Displacement current from inertia alone: (omega/omega_pe)^2 at edge",
     omega**2 / wpe2, "(no unit)", 2)
show("Ion response: (omega_pi/omega)^2 at edge",
     wpe2 * m / ion_mass / omega**2, "(no unit)", 2)
show("Mean inertial power with outflow", inertia_power * mw, pu, 2)
ionization_rate = edge_ion_flux * k / (n0 * s)
show("Ionization drag: ionization/collision frequency",
     ionization_rate / nu, "(no unit)", 2)
mean_speed = np.sqrt(8 * e * T0 / (np.pi * m))
show("Electron mean free path", mean_speed / nu * 1e3, "mm", 2)
show("Transit phase omega*d/mean speed", omega * d / mean_speed,
     "rad", 2)
print("checks complete")
```

Running it gives:

```
Drive frequency: 13.56 MHz
Gas pressure: 50 mTorr
Gas temperature: 300 K
Momentum-transfer rate coefficient: 1e-07 cm3/s
Collision frequency: 1.609e+08 1/s
Centre density n0: 1e+10 cm^-3
Sheath-edge density ns: 3e+09 cm^-3
Section length d: 12 mm
Current amplitude j1: 2 mA/cm2
Mean temperature T0: 3 eV
Temperature modulation T1: 0.3 eV
Temperature lag phi: 60 degrees
Logarithm ln(n0/ns): 1.204 (no unit)
S_rf by quadrature, lag 0 degrees: 0.3612 mW/cm2
S_rf by quadrature, lag 60 degrees: 0.1806 mW/cm2
S_rf by quadrature, lag 90 degrees: -0.0000 mW/cm2
S_rf by quadrature, lag 120 degrees: -0.1806 mW/cm2
S_rf by quadrature, lag 180 degrees: -0.3612 mW/cm2
S_rf from formula, chosen lag: 0.1806 mW/cm2
Same S_rf converted: 0.1127 eV/(s angstrom2)
Peak instantaneous ambipolar power: 7.609 mW/cm2
Ohmic power of rf current: 0.2029 mW/cm2
Bohm speed: 2.692e+05 cm/s
Ion outflow term: -0.3743 mW/cm2
Complete ambipolar power, chosen lag: -0.1937 mW/cm2
Total field power for scalar pressure, chosen lag: 0.011 mW/cm2
Isolated section: energy loss rate: 1e+06 1/s
Isolated section: own modulation, infinitely fast conduction: 0.039 eV
Isolated section: own S_rf, infinitely fast conduction: 0.000551 mW/cm2
Sizes of some neglected effects (pressure anisotropy not included)
Sheath-edge travel: 1.24 mm
S_rf with moving edge, chosen lag: 0.213 mW/cm2
S_rf with moving edge, lag 90 degrees: 0.0000 mW/cm2
S_rf with conduction profile, chosen edge lag: 0.0843 mW/cm2
S_rf with conduction profile, edge lag 90 degrees: -0.0282 mW/cm2
Mesh shift of conduction result (1000 to 2000 cells): 3.4e-08 mW/cm2
Displacement current from inertia alone: (omega/omega_pe)^2 at edge: 0.00076 (no unit)
Ion response: (omega_pi/omega)^2 at edge: 0.018 (no unit)
Mean inertial power with outflow: 0.0009 mW/cm2
Ionization drag: ionization/collision frequency: 0.00055 (no unit)
Electron mean free path: 7.2 mm
Transit phase omega*d/mean speed: 0.88 rad
checks complete
```
